# Precursor exposure for a prescribed bottom coverage by one upward integration: test program

```python
# Exposure needed for a prescribed coverage at the closed end of a hole.
# Result under test: in the Knudsen diffusion model with irreversible Langmuir
# adsorption the final scaled exposure u(x), x = height above floor / depth,
# obeys
#     u'' = phi2*(1-exp(-u)),  coverage = 1-exp(-u),  phi2 = 3*beta*aspect^2,
#     u(0) = -ln(1-theta_b),   u'(0) = 0.75*beta*aspect*theta_b,
# and the scaled reservoir exposure is U = u(1) + 2/(3*aspect)*u'(1).
# One upward integration therefore gives the exposure integral of P dt
#     = U*sites*sqrt(2*pi*m*k*T)/beta.
# beta: sticking probability on a bare surface; aspect: depth/diameter;
# sites: adsorption sites per area; theta_b: coverage at the closed end.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import toeplitz


def climb(theta_b, aspect, beta, slow=1.0, steps=200):
    """Runge-Kutta from floor to mouth; slow = Knudsen D / actual D."""
    phi2 = 3 * beta * aspect**2 * slow
    h = 1.0 / steps

    def curvature(value):
        return -phi2 * math.expm1(-value)

    u = -math.log1p(-theta_b)
    p = 0.75 * beta * aspect * slow * theta_b
    profile = [u]
    for _ in range(steps):
        a1 = curvature(u)
        p2 = p + h / 2 * a1
        a2 = curvature(u + h / 2 * p)
        p3 = p + h / 2 * a2
        a3 = curvature(u + h / 2 * p2)
        p4 = p + h * a3
        a4 = curvature(u + h * p3)
        u += h / 6 * (p + 2 * p2 + 2 * p3 + p4)
        p += h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        profile.append(u)
    return u + 2 / (3 * aspect * slow) * p, np.array(profile), p


def pulse_run(dose, duration, aspect, beta, cells=200):
    """Time-dependent gas and site balances; time unit depth^2/D."""
    h = 1.0 / cells
    phi2 = 3 * beta * aspect**2
    floor = 0.75 * beta * aspect
    mouth = 2 / (3 * aspect)

    def rhs(t, y, on):
        u, gas = y[0::2], y[1::2]
        uptake = np.exp(-u) * gas
        source = on * 2 * dose / duration * math.sin(math.pi * t / duration)**2
        flow = np.diff(gas) / h
        rate = -phi2 * uptake
        rate[1:-1] += np.diff(flow) / h
        rate[0] += (flow[0] - floor * uptake[0]) / (h / 2)
        rate[-1] += ((source - gas[-1]) / mouth - flow[-1]) / (h / 2)
        out = np.empty_like(y)
        out[0::2] = gas
        out[1::2] = rate
        return out

    options = dict(method="LSODA", rtol=1e-7, atol=1e-9, lband=2, uband=2)
    start = np.zeros(2 * (cells + 1))
    first = solve_ivp(rhs, (0, duration), start, args=(1.0,),
                      max_step=duration / 50, t_eval=[duration], **options)
    assert first.success
    middle = first.y[:, -1]
    end = duration + 12
    last = solve_ivp(rhs, (duration, end), middle, args=(0.0,),
                     t_eval=[end], **options)
    assert last.success
    return -np.expm1(-middle[0::2]), -np.expm1(-last.y[0::2, -1])


def disc_view(height):
    """View factor of equal coaxial discs; height in diameters."""
    x = 2 + 4 * np.asarray(height, dtype=float)**2
    return 2 / (x + np.sqrt(x * x - 4))


def ballistic(theta_b, aspect, beta, per_diameter):
    """Collisionless flight between rings, floor and mouth; returns U."""
    n = aspect * per_diameter
    width = 1.0 / per_diameter
    view = disc_view(np.arange(n + 1) * width)
    ratio = 0.25 / width                      # disc area / ring area
    kernel = np.zeros((n + 1, n + 1))
    column = np.empty(n)
    column[0] = 1 - 2 * ratio * (1 - view[1])
    column[1:] = ratio * (view[:-2] - 2 * view[1:-1] + view[2:])
    kernel[1:, 1:] = toeplitz(column)
    drop = view[:-1] - view[1:]
    kernel[0, 1:] = drop
    kernel[1:, 0] = ratio * drop
    to_mouth = np.concatenate(([view[n]], ratio * drop[::-1]))
    assert np.allclose(kernel.sum(axis=1) + to_mouth, 1, atol=1e-10)
    height = np.concatenate(([0], (np.arange(n) + 0.5) / n))
    u = -math.log1p(-theta_b) + 1.5 * beta * aspect**2 * height**2
    dose = u[-1]
    for _ in range(60):
        residual = u - kernel @ (u + beta * np.expm1(-u)) - to_mouth * dose
        jac = np.eye(n + 1) - kernel * (1 - beta * np.exp(-u))[None, :]
        jac[:, 0] = -to_mouth                 # floor value fixed, dose unknown
        step = np.linalg.solve(jac, -residual)
        dose += step[0]
        u[1:] += step[1:]
        if np.max(np.abs(step)) < 1e-7:
            return dose
    raise RuntimeError("ballistic solution did not converge")


def zero_width(coarse, fine):
    """Remove the error quadratic in ring width; fine has half the width.

    Uniform re-emission over a ring lengthens the mean square flight by
    an amount proportional to the squared ring width.
    """
    return (4 * fine - coarse) / 3


# Example inputs: rough values for trimethylaluminium on alumina
diameter, depth = 100e-9, 5e-6
temperature, beta, sites, target = 473.0, 0.01, 4e18, 0.95
mass = 72.09 * const.atomic_mass
torr = const.torr
partial_pressure, total_pressure = 0.1 * torr, 1.0 * torr
collision_diameter = 0.6e-9
cycles, growth = 100, 0.1e-9
aspect = depth / diameter
kT = const.k * temperature
speed = math.sqrt(8 * kT / (math.pi * mass))
diffusivity = diameter * speed / 3
unit_exposure = sites * math.sqrt(2 * math.pi * mass * kT)   # Pa s


def exposure(dose, sticking=beta):
    return dose * unit_exposure / sticking / torr             # Torr s


dose, profile, slope = climb(target, aspect, beta)
u_b = profile[0]
phi2 = 3 * beta * aspect**2
slope_b = 0.75 * beta * aspect * target

# Thermal impingement rate from the Maxwell distribution
half_flux = quad(lambda s: s * math.exp(-s * s / 2) / math.sqrt(2 * math.pi),
                 0, np.inf)[0] * math.sqrt(kT / mass)
assert abs(half_flux / (speed / 4) - 1) < 1e-7
assert abs(half_flux / kT * math.sqrt(2 * math.pi * mass * kT) - 1) < 1e-7


# Quadrature of the first integral must return the full depth
def depth_density(q):
    g = q * q * target + math.exp(-u_b) * (q * q + math.expm1(-q * q))
    return 2 * q / math.sqrt(slope_b**2 + 2 * phi2 * g)


depth_check = quad(depth_density, 0, math.sqrt(profile[-1] - u_b),
                   epsabs=1e-11, epsrel=1e-11, limit=300)[0]
assert abs(depth_check - 1) < 1e-6


# Order of the integrator against a tight adaptive solution
def system(x, y):
    return [y[1], -phi2 * math.expm1(-y[0])]


tight = solve_ivp(system, (0, 1), [u_b, slope_b], method="DOP853",
                  rtol=1e-13, atol=1e-13).y[:, -1]
tight_dose = tight[0] + 2 / (3 * aspect) * tight[1]
errors = {k: abs(climb(target, aspect, beta, steps=k)[0] - tight_dose)
          for k in (20, 80, 160)}
order = math.log2(errors[80] / errors[160])
assert 3.5 < order < 4.6

# Time-dependent solution for two pulse lengths of equal exposure
short_end, short_final = pulse_run(dose, 0.2, aspect, beta)
long_end, long_final = pulse_run(dose, 20.0, aspect, beta)
predicted = -np.expm1(-profile)
pulse_error = max(np.max(np.abs(short_final - predicted)),
                  np.max(np.abs(long_final - predicted)))
assert pulse_error < 1e-3
assert short_end[0] < target - 0.01
assert abs(long_end[0] - target) < 5e-3

# Bracket from theta_b <= coverage <= 1
m = 2 / (3 * aspect)
low, high = [u_b + slope_b * (1 + m) + c * phi2 * (0.5 + m)
             for c in (target, 1.0)]
assert low < dose < high

# Relative conditioning of the upward integration and monotonicity
conditions = {}
for theta in (1e-3, 0.5, 0.95, 0.99):
    ub = -math.log1p(-theta)
    pair = [climb(-math.expm1(-ub * f), aspect, beta)[0]
            for f in (1 - 1e-4, 1 + 1e-4)]
    conditions[theta] = math.log(pair[1] / pair[0]) / math.log(1.0001 / 0.9999)
    assert 0 < conditions[theta] <= 1 + 1e-6

# Downward shooting for a nearly bare bottom: slope error amplification
bare = 1e-3
bare_u = -math.log1p(-bare)
top = solve_ivp(system, (0, 1), [bare_u, 0.75 * beta * aspect * bare],
                method="DOP853", rtol=1e-13, atol=1e-15).y[:, -1]
down = [solve_ivp(system, (1, 0), [top[0], top[1] * (1 + e)], method="DOP853",
                  rtol=1e-13, atol=1e-15).y[0, -1] for e in (0.0, 1e-8)]
amplification = abs(down[1] - down[0]) / bare_u / 1e-8
assert amplification > 1e4

# Disc view factor by direct integration, discs 0.75 diameters apart
node, weight = np.polynomial.legendre.leggauss(24)
r, wr = (node + 1) / 2, weight / 2
angle = np.arange(64) * 2 * math.pi / 64
gap = 1.5
s2 = (gap**2 + r[:, None, None]**2 + r[None, :, None]**2
      - 2 * r[:, None, None] * r[None, :, None] * np.cos(angle))
ring = (gap**2 / s2**2).mean(axis=2) * 2 * math.pi
direct = 2 / math.pi * (wr * r) @ ring @ (wr * r)
assert abs(direct - disc_view(0.75)) < 1e-8

# Ballistic transport against the diffusion picture
grids = [ballistic(target, 50, beta, k) for k in (4, 8, 16)]
width_ratio = (grids[1] - grids[0]) / (grids[2] - grids[1])
assert 3 < width_ratio < 5                    # 4 for second order in width
ball = zero_width(grids[1], grids[2])
assert abs(zero_width(grids[0], grids[1]) / ball - 1) < 1e-3
ball_shift = ball / dose - 1
assert abs(ball_shift) < 0.06
depth_shift = {}
for a in (10, 100):
    free = zero_width(*[ballistic(target, a, beta, k) for k in (4, 8)])
    depth_shift[a] = (free - u_b) / (climb(target, a, beta)[0] - u_b) - 1
assert abs(depth_shift[100]) < abs(depth_shift[10])

# Other neglected effects and uncertain inputs
free_path = kT / (math.sqrt(2) * math.pi * collision_diameter**2
                  * total_pressure)
collisions = climb(target, aspect, beta, slow=1 + diameter / free_path)[0]
late_diameter = diameter - 2 * cycles * growth
late = climb(target, depth / late_diameter, beta)[0]
half_beta = exposure(climb(target, aspect, beta / 2)[0], beta / 2)
twice_beta = exposure(climb(target, aspect, 2 * beta)[0], 2 * beta)
main = exposure(dose)
assert abs(half_beta / main - 1) < 0.12 and abs(twice_beta / main - 1) < 0.12
pulse_time = main * torr / partial_pressure
transit = depth**2 / diffusivity

print(f"hole diameter {diameter*1e9:.0f} nm, depth {depth*1e9:.0f} nm")
print(f"aspect ratio {aspect:.0f}, temperature {temperature:.0f} K")
print(f"sticking {beta:.3f}, sites {sites*1e-18:.1f} per nm2")
print(f"molecular mass {mass/const.atomic_mass:.2f} u")
print(f"mean thermal speed {speed:.1f} m/s")
print(f"Knudsen diffusivity {diffusivity*1e4:.4f} cm2/s")
print(f"phi2 {phi2:.3f}, phi {math.sqrt(phi2):.4f} (no unit)")
print(f"target coverage {target:.2f}, u at floor {u_b:.5f}")
print(f"starting slope u'(0) {slope_b:.5f} (no unit)")
print(f"u at mouth {profile[-1]:.5f}, slope at mouth {slope:.5f}")
print(f"mouth drop {m*slope:.5f}, scaled exposure U {dose:.5f}")
print(f"bracket for U: {low:.3f} to {high:.3f}")
print(f"sites*sqrt(2 pi m k T) {unit_exposure/torr:.4e} Torr s")
print(f"REQUIRED EXPOSURE {main:.5f} Torr s = {main*torr:.4f} Pa s")
print(f"flat-surface exposure, same coverage {exposure(u_b):.3e} Torr s")
print(f"ratio hole / flat surface {dose/u_b:.2f}")
print(f"pulse at {partial_pressure/torr:.2f} Torr: {pulse_time*1e3:.2f} ms")
for part in (0, 50, 100, 150, 200):
    print(f"coverage at height {part/200:.2f} L: {predicted[part]:.6f}")
for theta in (0.10, 0.50, 0.90, 0.99, 0.999):
    value = exposure(climb(theta, aspect, beta)[0])
    print(f"exposure for bottom coverage {theta:.3f}: {value:.5f} Torr s")
print(f"depth from quadrature minus 1: {depth_check-1:.1e}")
print(f"error in U, 20 steps {errors[20]:.1e}, 80 steps {errors[80]:.1e}")
print(f"error in U, 160 steps {errors[160]:.1e}, order {order:.2f}")
print(f"largest coverage error, timed runs {pulse_error:.1e}")
print(f"short pulse (0.2 L2/D): bottom at pulse end {short_end[0]:.4f}")
print(f"short pulse: bottom after purge {short_final[0]:.5f}")
print(f"long pulse (20 L2/D): bottom at pulse end {long_end[0]:.5f}")
print(f"long pulse: bottom after purge {long_final[0]:.5f}")
for theta, value in conditions.items():
    print(f"dlnU/dlnu_b at bottom coverage {theta:.3f}: {value:.4f}")
print(f"downward slope-error gain, coverage {bare:.3f}: {amplification:.2e}")
print(f"ballistic error ratio on halving ring width {width_ratio:.3f}")
print(f"ballistic U {ball:.4f}, shift {100*ball_shift:+.2f} %")
print(f"ballistic shift of U-u_b, aspect 10: {100*depth_shift[10]:+.2f} %")
print(f"ballistic shift of U-u_b, aspect 100: {100*depth_shift[100]:+.2f} %")
print(f"collision diameter {collision_diameter*1e9:.1f} nm (rough)")
print(f"mean free path at {total_pressure/torr:.0f} Torr "
      f"{free_path*1e9:.0f} nm")
print(f"gas collisions (rough estimate): exposure {100*(collisions/dose-1):+.3f} %")
print(f"transit time L2/D {transit*1e6:.3f} us")
print(f"transit / pulse time {transit/pulse_time:.1e}")
print(f"exposure with sticking {beta/2:.3f}: {half_beta:.5f} Torr s")
print(f"exposure with sticking {2*beta:.3f}: {twice_beta:.5f} Torr s")
print(f"after {cycles} cycles: diameter {late_diameter*1e9:.0f} nm, "
      f"aspect {depth/late_diameter:.1f}")
print(f"exposure then {exposure(late):.5f} Torr s, "
      f"{100*(late/dose-1):+.1f} %")
print("ALL CHECKS PASSED")
```

Running it gives:

```
hole diameter 100 nm, depth 5000 nm
aspect ratio 50, temperature 473 K
sticking 0.010, sites 4.0 per nm2
molecular mass 72.09 u
mean thermal speed 372.7 m/s
Knudsen diffusivity 0.1242 cm2/s
phi2 75.000, phi 8.6603 (no unit)
target coverage 0.95, u at floor 2.99573
starting slope u'(0) 0.35625 (no unit)
u at mouth 40.36529, slope at mouth 74.82019
mouth drop 0.99760, scaled exposure U 41.36289
bracket for U: 39.932 to 41.857
sites*sqrt(2 pi m k T) 2.1027e-06 Torr s
REQUIRED EXPOSURE 0.00870 Torr s = 1.1596 Pa s
flat-surface exposure, same coverage 6.299e-04 Torr s
ratio hole / flat surface 13.81
pulse at 0.10 Torr: 86.97 ms
coverage at height 0.00 L: 0.950000
coverage at height 0.25 L: 0.995220
coverage at height 0.50 L: 0.999996
coverage at height 0.75 L: 1.000000
coverage at height 1.00 L: 1.000000
exposure for bottom coverage 0.100: 0.00434 Torr s
exposure for bottom coverage 0.500: 0.00697 Torr s
exposure for bottom coverage 0.900: 0.00844 Torr s
exposure for bottom coverage 0.990: 0.00912 Torr s
exposure for bottom coverage 0.999: 0.00963 Torr s
depth from quadrature minus 1: -1.2e-10
error in U, 20 steps 8.9e-05, 80 steps 3.5e-07
error in U, 160 steps 2.2e-08, order 4.00
largest coverage error, timed runs 3.7e-07
short pulse (0.2 L2/D): bottom at pulse end 0.1252
short pulse: bottom after purge 0.95000
long pulse (20 L2/D): bottom at pulse end 0.94977
long pulse: bottom after purge 0.95000
dlnU/dlnu_b at bottom coverage 0.001: 0.7282
dlnU/dlnu_b at bottom coverage 0.500: 0.2009
dlnU/dlnu_b at bottom coverage 0.950: 0.1103
dlnU/dlnu_b at bottom coverage 0.990: 0.1169
downward slope-error gain, coverage 0.001: 2.38e+06
ballistic error ratio on halving ring width 3.929
ballistic U 42.3848, shift +2.47 %
ballistic shift of U-u_b, aspect 10: +7.29 %
ballistic shift of U-u_b, aspect 100: +1.57 %
collision diameter 0.6 nm (rough)
mean free path at 1 Torr 30625 nm
gas collisions (rough estimate): exposure +0.297 %
transit time L2/D 2.012 us
transit / pulse time 2.3e-05
exposure with sticking 0.005: 0.00929 Torr s
exposure with sticking 0.020: 0.00841 Torr s
after 100 cycles: diameter 80 nm, aspect 62.5
exposure then 0.01318 Torr s, +51.5 %
ALL CHECKS PASSED
```
